# Roughness in Sequential-Layer Sputtering without Interlayer Transport: a program that tests the result

```python
# Sequential-layer sputtering without interlayer transport.
# Result under test: the exposed fraction of layer m is exp(-tau) tau^m / m!,
# so rms roughness = d sqrt(tau) = sqrt(d * mean removed depth).
# m: number of layers originally above; theta_m: fraction of layer m present;
# phi_m = theta_m - theta_(m-1): exposed fraction; tau: mean layers removed;
# d: layer spacing. The target starts flat unless stated otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.special import gammaincc, i0e
from scipy.stats import poisson

N_LAYERS = 330
layer = np.arange(N_LAYERS)
rng = np.random.default_rng(12345)


def exposed(theta):
    return np.diff(theta, prepend=0.0)


def integrate_layers(taus, rates=1.0, paired=False, start=None):
    """Integrate the coverages; return exposed fractions, one row per tau."""
    def balance(_, theta):
        loss = rates * exposed(theta)
        change = -loss
        if paired:  # the atom directly below leaves in the same event
            change[1:] -= loss[:-1]
        return change
    theta0 = np.ones(N_LAYERS) if start is None else start
    taus = np.atleast_1d(taus)
    sol = solve_ivp(balance, (0.0, taus[-1]), theta0, method="DOP853",
                    t_eval=taus, rtol=1e-10, atol=1e-13)
    assert sol.success
    return np.array([exposed(column) for column in sol.y.T])


def mean_var(phi):
    mean = np.sum(layer * phi)
    return mean, np.sum((layer - mean) ** 2 * phi)


# Inputs of the silicon example (yield, barrier, mixing depth are rough)
a_cm = const.physical_constants["lattice parameter of silicon"][0] * 100
d_nm = a_cm * 1e7 / 4
column_nm = a_cm * 1e7 / np.sqrt(2)
areal = 2 / a_cm**2
sputter_yield = 0.7
current = 10e-6       # A/cm2
duration = 2400.0     # s
flux = current / const.e
fluence = flux * duration
tau = sputter_yield * fluence / areal
layer_rate = sputter_yield * flux / areal
depth_nm = tau * d_nm
sigma_nm = np.sqrt(tau) * d_nm
volume_depth = sputter_yield * fluence / (8 / a_cm**3) * 1e7
assert abs(volume_depth / depth_nm - 1) < 1e-10

# Populations, coverages, generating function and moments
small_tau = 3.0
test_taus = np.array([small_tau, 10.0, 40.0, tau])
solutions = integrate_layers(test_taus)
widths = []
for t, phi in zip(test_taus, solutions):
    assert np.max(np.abs(phi - poisson.pmf(layer, t))) < 1e-8
    assert np.max(np.abs(np.cumsum(phi) - gammaincc(layer + 1, t))) < 1e-8
    assert abs(np.sum(phi * 0.7**layer) - np.exp(-0.3 * t)) < 1e-8
    mean, var = mean_var(phi)
    assert abs(mean / t - 1) < 1e-5 and abs(var / t - 1) < 1e-5
    widths.append(np.sqrt(var))
exponent = np.log(widths[3] / widths[1]) / np.log(tau / 10.0)
assert abs(exponent - 0.5) < 1e-5
peak = solutions[3].max()
gauss_peak = 1 / np.sqrt(2 * np.pi * tau)
assert abs(peak / gauss_peak - 1) < 0.01

# An initially rough surface adds its own variance
rough_start = np.ones(N_LAYERS)
rough_start[:2] = 0.3
mean0, var0 = mean_var(exposed(rough_start))
mean1, var1 = mean_var(integrate_layers(40.0, start=rough_start)[0])
assert abs(mean1 - mean0 - 40) < 1e-3 and abs(var1 - var0 - 40) < 1e-3

# Signal of a buried marker layer against removed depth
marker = 100
grid = np.linspace(0, 220, 881)
signal = integrate_layers(grid)[:, marker]
step = grid[1] - grid[0]
area = np.sum(signal) * step
marker_mean = np.sum(grid * signal) * step / area
marker_var = np.sum((grid - marker_mean) ** 2 * signal) * step / area
assert abs(area - 1) < 1e-5
assert abs(marker_mean / (marker + 1) - 1) < 1e-4
assert abs(marker_var / (marker + 1) - 1) < 1e-4

# Random removal of single atoms from independent columns
side = 200
hits = rng.integers(0, side**2, size=int(round(side**2 * tau)))
removed = np.bincount(hits, minlength=side**2).reshape(side, side)
mc_width = removed.std()
neighbour = (removed - np.roll(removed, 1, axis=0)).std()
assert abs(mc_width / np.sqrt(tau) - 1) < 0.03
assert abs(neighbour / np.sqrt(2 * tau) - 1) < 0.03

# Two atoms per event from one column
pair_mean, pair_var = mean_var(integrate_layers(tau, 0.5, paired=True)[0])
assert abs(pair_mean / tau - 1) < 1e-5
assert abs(pair_var / (2 * tau) - 1) < 1e-5

# Alternating layer removal rates 1 and 0.5
alternating = np.where(layer % 2 == 0, 1.0, 0.5)
early, late = integrate_layers(np.array([100.0, 200.0]), alternating)
(m_a, v_a), (m_b, v_b) = mean_var(early), mean_var(late)
alternating_ratio = (v_b - v_a) / (m_b - m_a)
waits = np.array([1.0, 2.0])
assert abs(alternating_ratio - 2 * np.sum(waits**2) / np.sum(waits)**2) < 1e-4

# Nonuniform flux; a large spread is used so that the test is sensitive
trial_spread = 0.1
local_tau = tau * (1 + trial_spread * rng.standard_normal(400000))
flux_var = rng.poisson(local_tau).var()
assert abs(flux_var / (tau + (trial_spread * tau) ** 2) - 1) < 0.02
spread = 0.01
spread_nm = spread * depth_nm
total_nm = np.hypot(sigma_nm, spread_nm)
crossover_um = d_nm / spread**2 / 1000


# Linear downhill transport between neighbouring columns (mean flow only;
# the randomness of whole-atom hops is left out and would add some roughness)
def transport_width(k):
    return np.sqrt(quad(lambda s: i0e(4 * k * s) ** 2, 0, tau, limit=200)[0])


k_weak, k_strong = 0.01, 0.1
n_steps = 1500
dt = tau / n_steps
height = np.zeros((side, side))
for _ in range(n_steps):
    neighbours = (np.roll(height, 1, 0) + np.roll(height, -1, 0)
                  + np.roll(height, 1, 1) + np.roll(height, -1, 1))
    height += k_strong * dt * (neighbours - 4 * height)
    height -= rng.poisson(dt, size=height.shape)
simulated_width = height.std()
# 5 percent covers the finite time step and the sampling error
assert abs(simulated_width / transport_width(k_strong) - 1) < 0.05

# Other neglected effects at the example's own numbers. A column here is a
# cell of area 1/areal with one atom per layer, not a straight row of atoms.
slope = np.degrees(np.arctan(np.sqrt(2) * sigma_nm / column_nm))
temperature, barrier_eV, attempt = 300.0, 0.7, 1e13
hop_rate = attempt * np.exp(-barrier_eV * const.e / (const.k * temperature))
mixing_nm = 2.5

print(f"Populations at tau = {small_tau:.0f} (integrated equations):")
for m in range(7):
    print(f"  exposed fraction of layer {m}: {solutions[0][m]:.4f}")
print(f"Initial variance in rough-start test: {var0:.2f} layers^2")
print(f"Variance after 40 more layers: {var1:.2f} layers^2")
print(f"Silicon (001) layer spacing d: {d_nm:.4f} nm")
print(f"Atoms per layer area: {areal:.3e} cm^-2")
print(f"Sputter yield (rough input): {sputter_yield:.1f} atoms/ion")
print(f"Current density: {current * 1e6:.0f} uA/cm2")
print(f"Sputter time: {duration:.0f} s")
print(f"Ion flux: {flux:.3e} cm^-2 s^-1")
print(f"Ion fluence: {fluence:.3e} cm^-2")
print(f"Removal rate: {layer_rate:.4f} layers/s")
print(f"Mean layers removed tau: {tau:.1f}")
print(f"Mean removed depth: {depth_nm:.2f} nm")
print(f"Rms roughness, no transport: {np.sqrt(tau):.2f} layers")
print(f"Rms roughness, no transport: {sigma_nm:.2f} nm")
print(f"Growth exponent from integrated equations: {exponent:.4f}")
print(f"Largest exposed fraction: {peak:.4f}")
print(f"Gaussian estimate of largest fraction: {gauss_peak:.4f}")
print(f"Original top layer remaining: {np.exp(-tau):.1e}")
print(f"Random-removal roughness: {mc_width:.2f} layers")
print(f"Random-removal neighbour difference: {neighbour:.2f} layers")
print(f"Marker: layers originally above it: {marker}")
print(f"Marker depth of upper face: {marker * d_nm:.2f} nm")
print(f"Marker signal mean: {marker_mean:.2f} layers")
print(f"Marker signal rms width: {np.sqrt(marker_var) * d_nm:.2f} nm")
print(f"Lateral column spacing: {column_nm:.3f} nm")
print(f"Neighbour rms step: {np.sqrt(2) * sigma_nm:.2f} nm")
print(f"Slope angle of that step: {slope:.0f} degrees")
for k in (k_weak, k_strong):
    w = transport_width(k)
    print(f"Roughness with transport k={k:.2f}: {w:.2f} layers, {w*d_nm:.2f} nm")
print(f"Simulated roughness, k={k_strong:.2f}: {simulated_width:.2f} layers")
print(f"Temperature: {temperature:.0f} K")
print(f"Hopping barrier (rough input): {barrier_eV:.1f} eV")
print(f"Attempt rate (rough input): {attempt:.0e} s^-1")
print(f"Thermal hop rate: {hop_rate:.0f} s^-1")
print(f"Hops per removed layer: {hop_rate / layer_rate:.0f}")
print(f"Flux spread: {100 * spread:.0f} percent")
print(f"Depth spread from flux: {spread_nm:.2f} nm")
print(f"Roughness including flux spread: {total_nm:.2f} nm")
print(f"Depth where flux spread equals roughness: {crossover_um:.2f} um")
print(f"Roughness if atoms leave in pairs: {np.sqrt(pair_var)*d_nm:.2f} nm")
print(f"Variance/mean growth, layer rates 1 and 0.5: {alternating_ratio:.3f}")
print(f"Ion-mixing depth (rough input): {mixing_nm:.1f} nm")
print(f"Mixing depth / model roughness: {mixing_nm / sigma_nm:.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
Populations at tau = 3 (integrated equations):
  exposed fraction of layer 0: 0.0498
  exposed fraction of layer 1: 0.1494
  exposed fraction of layer 2: 0.2240
  exposed fraction of layer 3: 0.2240
  exposed fraction of layer 4: 0.1680
  exposed fraction of layer 5: 0.1008
  exposed fraction of layer 6: 0.0504
Initial variance in rough-start test: 0.84 layers^2
Variance after 40 more layers: 40.84 layers^2
Silicon (001) layer spacing d: 0.1358 nm
Atoms per layer area: 6.781e+14 cm^-2
Sputter yield (rough input): 0.7 atoms/ion
Current density: 10 uA/cm2
Sputter time: 2400 s
Ion flux: 6.242e+13 cm^-2 s^-1
Ion fluence: 1.498e+17 cm^-2
Removal rate: 0.0644 layers/s
Mean layers removed tau: 154.6
Mean removed depth: 21.00 nm
Rms roughness, no transport: 12.44 layers
Rms roughness, no transport: 1.69 nm
Growth exponent from integrated equations: 0.5000
Largest exposed fraction: 0.0321
Gaussian estimate of largest fraction: 0.0321
Original top layer remaining: 6.9e-68
Random-removal roughness: 12.43 layers
Random-removal neighbour difference: 17.55 layers
Marker: layers originally above it: 100
Marker depth of upper face: 13.58 nm
Marker signal mean: 101.00 layers
Marker signal rms width: 1.36 nm
Lateral column spacing: 0.384 nm
Neighbour rms step: 2.39 nm
Slope angle of that step: 81 degrees
Roughness with transport k=0.01: 4.52 layers, 0.61 nm
Roughness with transport k=0.10: 1.72 layers, 0.23 nm
Simulated roughness, k=0.10: 1.72 layers
Temperature: 300 K
Hopping barrier (rough input): 0.7 eV
Attempt rate (rough input): 1e+13 s^-1
Thermal hop rate: 17 s^-1
Hops per removed layer: 270
Flux spread: 1 percent
Depth spread from flux: 0.21 nm
Roughness including flux spread: 1.70 nm
Depth where flux spread equals roughness: 1.36 um
Roughness if atoms leave in pairs: 2.39 nm
Variance/mean growth, layer rates 1 and 0.5: 1.111
Ion-mixing depth (rough input): 2.5 nm
Mixing depth / model roughness: 1.48
ALL CHECKS PASSED
```
